# Minimum supply voltage of a subthreshold inverter: a numerical check

```python
"""
Result under test: a symmetric subthreshold inverter with ideal gate control
has midpoint gain exp(VDD/(2 vT)) - 1, with vT = kT/q, and therefore needs
VDD = 2 vT ln 2 for unit gain.
Symbols: x = Vin/vT, y = Vout/vT, d = VDD/vT. Energies are in units of kT,
measured from the source Fermi level. The independent road is a ballistic
two-dimensional current integrated with Fermi functions, put into a
numerically solved inverter.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, m0 = const.e, const.hbar, const.m_e
T = 300.0
kT = const.k * T
vT = kT / q
mV = 1e3 * vT                       # converts reduced voltage to millivolts

# Rough typical values for a thin silicon film transistor
film, oxide, gate_len, short_len = 5e-9, 1e-9, 20e-9, 5e-9
width, load = 100e-9, 0.2e-15
m_t, m_l = 0.19, 0.92
eps_si, eps_ox = 11.7, 3.9
barrier_eV, source_depth_eV = 0.35, 0.05
trap_density = 1e11                 # per eV and cm2
mismatch_V = 0.020
barrier0 = barrier_eV / vT
source_depth = source_depth_eV / vT

nodes, node_weights = np.polynomial.legendre.leggauss(80)


def gauss(upper):
    return 0.5 * upper * (nodes + 1), 0.5 * upper * node_weights


s_grid, s_weight = gauss(6.5)       # transverse energy is s squared


def net_supply(energy, drain):
    total = energy[:, None] + s_grid[None, :]**2
    return (expit(-total) - expit(-total - drain)) @ s_weight


def flux(barrier, drain, length=None, subbands=((0.0, 1.0),)):
    """Reduced current; length switches on WKB tunnelling under the barrier."""
    result = 0.0
    for offset, strength in subbands:
        top = barrier + offset
        t, w = gauss(6.5)
        part = np.sum(2 * t * w * net_supply(top + t**2, drain))
        if length is not None:
            t, w = gauss(np.sqrt(top + source_depth))
            decay = 2 * length * np.sqrt(2 * m_t * m0 * kT) / hbar
            part += np.sum(2 * t * w * np.exp(-decay * t)
                           * net_supply(top - t**2, drain))
        result += strength * part
    return result


def imbalance(x, y, d, a=1.0, b=0.0, shift=0.0, **options):
    """n current minus p current; a, b are gate and drain barrier control."""
    n_current = flux(barrier0 - a * x - b * y - shift, y, **options)
    p_current = flux(barrier0 - a * (d - x) - b * (d - y), d - y, **options)
    return n_current - p_current


def output(x, d, **options):
    return brentq(lambda y: imbalance(x, y, d, **options), 0, d, xtol=1e-13)


def switching_gain(d, **options):
    """Finite-difference gain where input and output voltages are equal."""
    x = brentq(lambda z: imbalance(z, z, d, **options), 0, d, xtol=1e-13)
    h = 0.003
    return (output(x - h, d, **options) - output(x + h, d, **options)) / (2 * h)


def unit_gain_supply(**options):
    return brentq(lambda d: switching_gain(d, **options) - 1, 0.7, 5.0,
                  xtol=1e-9)


def transfer(x, d):
    """Closed-form transfer curve of the ideal inverter."""
    s = np.exp(2 * x - d)
    root = np.sqrt((1 - s)**2 + 4 * s * np.exp(-d))
    return np.log((1 - s + root) / (2 * np.exp(-d)))


# Main result
d_formula = 2 * np.log(2)
d_numeric = unit_gain_supply()
assert abs(d_numeric - d_formula) < 1e-4
print(f"Temperature: {T:.0f} K")
print(f"Thermal voltage kT/q: {mV:.3f} mV")
print(f"Minimum supply, formula: {d_formula*mV:.3f} mV")
print(f"Minimum supply, Fermi quadrature: {d_numeric*mV:.3f} mV")
print(f"Relative degeneracy shift: {abs(d_numeric/d_formula-1):.0e} (bound "
      "includes numerical error)")

# Gain and transfer curve, including points away from the centre
for supply_mV in (20, 50, 100):
    d = supply_mV / mV
    gain = switching_gain(d)
    assert abs(gain / (np.exp(d / 2) - 1) - 1) < 2e-4
    print(f"Midpoint gain at {supply_mV} mV supply: {gain:.3f}")
    for fraction in (0.2, 0.45, 0.7):
        assert abs(output(fraction * d, d) - transfer(fraction * d, d)) < 1e-4

# The midpoint has the largest slope; the slope formula holds along the curve
for d in (0.8, d_formula, 3.0):
    x = np.linspace(0, d, 401)
    h = 1e-4
    slope = (transfer(x + h, d) - transfer(x - h, d)) / (2 * h)
    y = transfer(x, d)
    predicted = -2 / (1 / np.expm1(y) + 1 / np.expm1(d - y))
    assert np.max(np.abs(slope - predicted)) < 1e-5
    assert np.argmax(np.abs(slope)) == 200

# Cross-coupled pair, started from a low input
for factor in (0.9, 1.1, 2.0):
    d = factor * d_formula
    low = 0.0
    for _ in range(2000):
        high = transfer(low, d)
        low = transfer(high, d)
    if factor < 1:
        assert abs(high - low) < 1e-8
    else:
        assert high - low > 0.1
    print(f"Latch at {factor:.1f} x minimum ({d*mV:.2f} mV): "
          f"low {low*mV:.2f}, high {high*mV:.2f} mV")

# Device current at the limit
d = d_formula
on_off = flux(barrier0 - d, d) / flux(barrier0, d)
assert abs(on_off - 4) < 1e-3
scale = (2 * 2 * q / (4 * np.pi**2 * hbar) * kT
         * 2 * np.sqrt(2 * m_t * m0 * kT) / hbar)
current = scale * width * flux(barrier0 - d / 2, d / 2)
mode_prefactor = (4 * q / const.h * np.sqrt(2 * m_t * m0)
                  / (np.pi * hbar) * kT**1.5 * np.sqrt(np.pi) / 2)
boltzmann = (width * mode_prefactor * np.exp(-barrier0 + d / 2)
             * (1 - np.exp(-d / 2)))
assert abs(current / boltzmann - 1) < 1e-4
delay = load * d * vT / 2 / current
print(f"Film {film*1e9:.0f} nm, oxide {oxide*1e9:.0f} nm, "
      f"gate {gate_len*1e9:.0f} nm, width {width*1e9:.0f} nm")
print(f"Transport masses: {m_t:.2f}, {m_l:.2f} electron masses")
print(f"Barrier at zero gate voltage: {barrier_eV:.2f} eV")
print(f"Source band edge below Fermi level: {source_depth_eV:.2f} eV")
print(f"On/off current ratio at the limit: {on_off:.3f}")
print(f"Midpoint current, lowest subband: {current*1e9:.3f} nA")
print(f"C(VDD/2)/I, midpoint device current (not a delay): {delay*1e9:.2f} ns")

# Higher subbands and anisotropic valleys change current but not gain
unit = (np.pi * hbar / film)**2 / (2 * m0 * kT)
ground = unit / m_l
levels = [(unit * j**2 / m_l - ground, 1.0) for j in range(1, 6)]
levels += [(unit * j**2 / m_t - ground, 1 + np.sqrt(m_l / m_t))
           for j in range(1, 4)]
factor = (flux(barrier0 - d / 2, d / 2, subbands=levels)
          / flux(barrier0 - d / 2, d / 2))
d_levels = unit_gain_supply(subbands=levels)
assert factor > 1.1 and abs(d_levels - d_formula) < 1e-4
print(f"Current factor from higher subbands, infinite walls: {factor:.3f}")
print(f"Minimum supply with higher subbands: {d_levels*mV:.3f} mV")

# Source-drain tunnelling, rectangular barrier, ideal gate control retained
d_tunnel = {}
for length in (gate_len, short_len):
    d_tunnel[length] = unit_gain_supply(length=length)
    increase = (flux(barrier0 - d / 2, d / 2, length=length)
                / flux(barrier0 - d / 2, d / 2) - 1)
    print(f"Tunnel/thermionic current, {length*1e9:.0f} nm: {increase:.4f}")
    print(f"Minimum supply with tunnelling, {length*1e9:.0f} nm: "
          f"{d_tunnel[length]*mV:.3f} mV")
assert abs(d_tunnel[gate_len] - d_formula) < 1e-3
assert d_tunnel[short_len] > 1.05 * d_formula

# Drain coupling from the scale-length equation, solved on a grid; the
# potential is taken as uniform across the film, which understates the coupling
scale_length = np.sqrt(eps_si * film * oxide / (2 * eps_ox))


def barrier_potential(gate, drain):
    count = 2001
    step = gate_len / (count + 1)
    ratio = (step / scale_length)**2
    bands = np.zeros((3, count))
    bands[0, 1:] = -1
    bands[1] = 2 + ratio
    bands[2, :-1] = -1
    right = np.full(count, ratio * gate)
    built_in = barrier_eV + source_depth_eV
    right[0] += built_in
    right[-1] += built_in + drain
    return np.min(solve_banded((1, 1), bands, right))


drain_share = 1 / (2 * np.cosh(gate_len / (2 * scale_length)))
gate_share = 1 - 2 * drain_share
v_mid, dv = d * vT / 2, 0.002
drain_grid = (barrier_potential(v_mid, v_mid + dv)
              - barrier_potential(v_mid, v_mid - dv)) / (2 * dv)
gate_grid = (barrier_potential(v_mid + dv, v_mid)
             - barrier_potential(v_mid - dv, v_mid)) / (2 * dv)
assert abs(drain_grid / drain_share - 1) < 0.05  # barrier top moves slightly
assert abs(gate_grid / gate_share - 1) < 0.01
d_drain = unit_gain_supply(a=gate_share, b=drain_share)
assert abs(d_drain - 2 * np.log(1 + 1 / (gate_share - drain_share))) < 1e-4
print(f"Electrostatic scale length: {scale_length*1e9:.3f} nm")
print(f"Gate share a: {gate_share:.4f}; drain share b: {drain_share:.4f}")
print(f"Minimum supply with drain coupling: {d_drain*mV:.3f} mV")

# Interface traps and channel charge
c_oxide = eps_ox * const.epsilon_0 / oxide
ideality = 1 + q * trap_density * 1e4 / c_oxide
d_trap = unit_gain_supply(a=1 / ideality)
assert abs(d_trap - 2 * np.log(1 + ideality)) < 1e-4
density = (2 * m_t * m0 * kT / (np.pi * hbar**2)
           * np.exp(-barrier0 + d / 2))
charge_ratio = q * density / vT / (2 * c_oxide)
assert charge_ratio < 1e-3
print(f"Trap density: {trap_density:.0e} /(eV cm2)")
print(f"Trap ideality factor n: {ideality:.4f}")
print(f"Minimum supply with traps: {d_trap*mV:.3f} mV")
print(f"Channel/gate capacitance ratio: {charge_ratio:.1e}")

# Threshold mismatch between n and p devices, the same in both inverters of a
# pair; unequal shifts in the two inverters need a larger supply to latch
d_mismatch = unit_gain_supply(shift=mismatch_V / vT)
assert d_mismatch > d_formula + 0.01
print(f"Threshold mismatch: {mismatch_V*1e3:.0f} mV")
print(f"Supply for unit gain at Vin = Vout, same mismatch in both inverters: {d_mismatch*mV:.3f} mV")

# Output noise: stationary distribution of single-electron steps
electron_step = q / load / vT
number = np.arange(-60, 61)
middle = d / 2 + (number[:-1] + 0.5) * electron_step
log_ratio = np.log((1 + np.exp(-middle)) / (1 + np.exp(middle - d)))
log_probability = np.concatenate(([0.0], np.cumsum(log_ratio)))
probability = np.exp(log_probability - np.max(log_probability))
probability /= probability.sum()
mean = np.sum(number * probability)
variance = np.sum((number - mean)**2 * probability) * electron_step**2
linear_variance = electron_step * (np.exp(d / 2) + 1) / 2
assert abs(variance / linear_variance - 1) < 0.02  # curvature of the rates
print(f"Load capacitance: {load*1e15:.1f} fF")
print(f"Output noise rms, linear formula: {np.sqrt(linear_variance)*mV:.3f} mV")
print(f"Output noise rms, electron steps: {np.sqrt(variance)*mV:.3f} mV")

for temperature in (77, 400):
    value = 2e3 * const.k * temperature / q * np.log(2)
    print(f"Ideal minimum supply at {temperature} K: {value:.2f} mV")

print("all good")
```

Printed output:

```
Temperature: 300 K
Thermal voltage kT/q: 25.852 mV
Minimum supply, formula: 35.838 mV
Minimum supply, Fermi quadrature: 35.839 mV
Relative degeneracy shift: 8e-06 (bound includes numerical error)
Midpoint gain at 20 mV supply: 0.472
Midpoint gain at 50 mV supply: 1.630
Midpoint gain at 100 mV supply: 5.917
Latch at 0.9 x minimum (32.25 mV): low 16.13, high 16.13 mV
Latch at 1.1 x minimum (39.42 mV): low 9.97, high 29.45 mV
Latch at 2.0 x minimum (71.68 mV): low 1.79, high 69.88 mV
Film 5 nm, oxide 1 nm, gate 20 nm, width 100 nm
Transport masses: 0.19, 0.92 electron masses
Barrier at zero gate voltage: 0.35 eV
Source band edge below Fermi level: 0.05 eV
On/off current ratio at the limit: 4.000
Midpoint current, lowest subband: 0.054 nA
C(VDD/2)/I, midpoint device current (not a delay): 66.96 ns
Current factor from higher subbands, infinite walls: 1.438
Minimum supply with higher subbands: 35.839 mV
Tunnel/thermionic current, 20 nm: 0.0100
Minimum supply with tunnelling, 20 nm: 35.839 mV
Tunnel/thermionic current, 5 nm: 2.6855
Minimum supply with tunnelling, 5 nm: 49.208 mV
Electrostatic scale length: 2.739 nm
Gate share a: 0.9481; drain share b: 0.0259
Minimum supply with drain coupling: 37.975 mV
Trap density: 1e+11 /(eV cm2)
Trap ideality factor n: 1.0046
Minimum supply with traps: 35.959 mV
Channel/gate capacitance ratio: 9.7e-06
Threshold mismatch: 20 mV
Supply for unit gain at Vin = Vout, same mismatch in both inverters: 38.721 mV
Load capacitance: 0.2 fF
Output noise rms, linear formula: 5.574 mV
Output noise rms, electron steps: 5.560 mV
Ideal minimum supply at 77 K: 9.20 mV
Ideal minimum supply at 400 K: 47.78 mV
all good
```
